# The Kramer–Pesch effect: vortex-core shrinkage and its logarithmic correction

## The decision: how fine a mesh at the vortex centre?

A self-consistent calculation of a superconducting vortex needs a radial mesh. A spacing that is a fixed fraction of the coherence length is adequate near $T_c$, but in a clean superconductor it fails on cooling, because the pair potential rises ever more steeply at the centre. One must know how the steep region scales with temperature, and at what temperature the quasiclassical equations must give way to the full Bogoliubov–de Gennes (BdG) equations.

The length in question is

$$\xi_1=\frac{\Delta_\infty}{\Delta'(0)},$$

where $\Delta(r)e^{i\varphi}$ is the pair potential of a singly quantized vortex and $\Delta_\infty$ its bulk modulus at the same temperature. The Kramer–Pesch effect is the shrinkage of $\xi_1$ roughly as $T$. The derivation below gives a factor $T$ from the thermal occupation of core states, multiplied by a slowly varying logarithmic factor. The shrinkage is therefore not strictly linear.

## Model and conventions

The model is a weak-coupling s-wave superconductor in mean-field theory, without impurities, with a cylindrical Fermi surface. The vector potential is neglected, as suits a magnetic penetration depth much larger than the core. I set $\hbar=k_B=1$. The Fermi velocity is $v$, the Fermi wave number $k_F$, the zero-temperature bulk gap $\Delta_0$, and $\xi=v/\Delta_0$.

With $H_0$ the kinetic energy measured from the Fermi level, the BdG equations are

$$H_0u+\Delta e^{i\varphi}v_h=Eu,\qquad \Delta e^{-i\varphi}u-H_0v_h=Ev_h .$$

The hole amplitude is written $v_h$ to keep it apart from the velocity. The gap equation is

$$\Delta e^{i\varphi}=g\sum_{E>0}uv_h^*\tanh\frac{E}{2T}=\frac g2\sum_{\text{all }E}uv_h^*\tanh\frac{E}{2T}.$$

The second form holds because each solution $(u,v_h)$ at $E$ has a partner $(-v_h^*,u^*)$ at $-E$. The product $uv_h^*$ and the hyperbolic tangent both change sign, so the two contributions are equal. The density of states per spin is $N_0=k_F/(2\pi v)$, and $\lambda=gN_0$.

## The core branch

For $k_F\xi\gg1$ the amplitudes vary slowly along straight paths. A path in direction $\hat k$, at angle $\alpha$, with impact parameter $b$ is $\mathbf r=s\hat k+b\,\hat z\times\hat k$, so that $re^{i(\varphi-\alpha)}=s+ib$. Insert $u=e^{ik_Fs}e^{i\alpha/2}U$ and $v_h=e^{ik_Fs}e^{-i\alpha/2}V$ and keep first derivatives of $U,V$:

$$-ivU'+\Delta\frac{s+ib}{r}V=EU,\qquad ivV'+\Delta\frac{s-ib}{r}U=EV .$$

At $b=0$ the factor $s/r$ is $\mathrm{sgn}\,s$. Try $E=0$ and $V=-iU$. Both equations become $vU'=-\Delta\,\mathrm{sgn}(s)\,U$, with the normalizable solution

$$U=\frac{e^{-K(s)}}{\sqrt{2N}},\qquad K(s)=\frac1v\int_0^{|s|}\Delta\,ds',\qquad N=2\int_0^\infty e^{-2K}ds .$$

The length $N$ makes $\int(|U|^2+|V|^2)ds=1$.

A small $b$ adds the off-diagonal elements $\pm ib\Delta/r$. Changes in the real part $s/r$ have no expectation value, since $U^*V+V^*U=0$. With $U^*V-V^*U=-2i|U|^2$, first-order perturbation theory gives

$$E=\int\frac{ib\Delta}{|s|}(U^*V-V^*U)\,ds=bE_1,\qquad E_1=\frac2N\int_0^\infty\frac{\Delta(s)}{s}e^{-2K}ds .$$

The branch crosses zero energy for paths through the centre. Its slope $E_1$ is an energy per length.

## What the core states contribute to the gap

The core state has $UV^*=i|U|^2=ie^{-2K}/(2N)$. There are $k_F\,d\alpha\,db/(2\pi)$ such states, one per cell $2\pi$ of transverse position and momentum. Their part of the gap equation is

$$\frac g2\,\frac{k_F}{2\pi}\int_0^{2\pi}d\alpha\,e^{i\alpha}\,\frac{ie^{-2K}}{2N}\tanh\frac{E}{2T}.$$

Divide by $e^{i\varphi}$ and set $\beta=\varphi-\alpha$, so $s=r\cos\beta$ and $b=r\sin\beta$. Then $ie^{-i\beta}=\sin\beta+i\cos\beta$. The cosine term vanishes, because $\tanh(E/2T)$ is odd in $\beta$. Dividing also by $\lambda=gk_F/(2\pi v)$ leaves

$$S(r)=\frac{\pi v}{2N}\left\langle\sin\beta\;e^{-2K(r\cos\beta)}\tanh\frac{E(r\sin\beta)}{2T}\right\rangle_\beta .$$

Two limits matter for $r\ll\xi$, where $e^{-2K}\approx1$. Define the thermal radius $r_T=2T/E_1$.

- For $r\ll r_T$, $\tanh x\approx x$ and $\langle\sin^2\beta\rangle=\tfrac12$, so
$$S'(0)=\frac{\pi v}{2N}\cdot\frac{E_1}{2T}\cdot\frac12=\frac{\pi vE_1}{8NT}.$$
- For $r\gg r_T$, the tangent is a sign function and $\langle|\sin\beta|\rangle=2/\pi$, so $S=v/N$, independent of $r$.

States at $E$ and $-E$ carry opposite pair amplitudes. At $T=0$ only the negative branch is filled and nothing cancels, so $S$ jumps at the centre. At finite $T$ both branches are partly filled where $|E|\lesssim T$, which means inside $r_T$, and the cancellation rounds the jump. Cooling removes the thermal excitations from the upper branch and shrinks the rounded region.

To see whether other states share this temperature dependence, freeze the profile at $\Delta=\Delta_0r/\sqrt{r^2+\xi^2}$. The complete right-hand side of the gap equation then follows from the quasiclassical (Eilenberger) equations, integrated numerically in Riccati form along straight paths. Between $T=0.04\,\Delta_0$ and $0.02\,\Delta_0$ its slope at the centre rises by $3.866\,\Delta_0/\xi$. The core term alone, with $E_1=0.8143\,\Delta_0/\xi$ and $N=2.0669\,\xi$, gives

$$\frac{\pi(0.8143)}{8(2.0669)}(50-25)=3.868\ \Delta_0/\xi .$$

For this profile the core branch accounts for the change to within 0.1 per cent.

## The response of all other states

The gap equation now reads $\Delta/\lambda=S+{}$(the rest), and the rest depends on the shape of $\Delta$. Let $f$ be the quasiclassical pair function at Matsubara frequency $\omega_n=\pi T(2n+1)$. The gap equation in this language is $\Delta e^{i\varphi}/\lambda=2\pi T\sum_{n\ge0}\langle f\rangle$.

A steep core of size much less than $\xi$ is felt mainly at frequencies above $\Delta_0$, spread over the logarithmic range up to about $v/r_T$. For $\omega\gg\Delta_0$ the response is linear in $\Psi=\Delta e^{i\varphi}$:

$$v\hat k\cdot\nabla f+2\omega f=2\Psi,\qquad f(\mathbf r)=\frac2v\int_0^\infty e^{-2\omega s/v}\,\Psi(\mathbf r-s\hat k)\,ds .$$

The core-state part of $f$ falls off as $vE/(N\omega^2)$, which is of third order in $\Delta$ up to a logarithm, so adding $S$ to the linear response counts nothing twice. The linear form is wrong for $\omega\lesssim\Delta_0$. By power counting, this misplaces a slope of order $\Delta_0/\xi$, up to logarithms. That is small compared with $\Delta'(0)$ when $\xi_1\ll\xi$.

To extract the slope, apply $L=\tfrac12(\partial_x-i\partial_y)$, for which $L(x+iy)=1$. Write $\Psi=(x+iy)P(r)$ with $P=\Delta/r$. Since $LP=\tfrac12e^{-i\varphi}P'$,

$$L\Psi=P+\frac{rP'}2=\frac12\left(\frac{\Delta}{r}+\Delta'\right).$$

This depends on $r$ alone, so the average over $\hat k$ at the centre simply sets $r=s$. The slope of the gap equation is

$$\frac{\Delta'(0)}{\lambda}=S'(0)+2\pi T\sum_{n\ge0}\int_0^\infty\frac2v e^{-2\omega_ns/v}\,\frac12\left(\frac\Delta s+\Delta'\right)ds .$$

The coupling and the frequency cutoff are removed with the equation for $T_c$, which gives $1/\lambda=\ln(T/T_c)+2\pi T\sum_n1/\omega_n$. Write $1/\omega_n=\int_0^\infty(2/v)e^{-2\omega_ns/v}ds$, so that both sums share one kernel. With $x=2\pi Ts/v$ it is a geometric series:

$$2\pi T\,\frac2v\sum_{n\ge0}e^{-(2n+1)x}=\frac{4\pi T}{v}\,\frac{e^{-x}}{1-e^{-2x}}=\frac{2\pi T/v}{\sinh(2\pi Ts/v)} .$$

The result is the slope balance $\Lambda\,\Delta'(0)=S'(0)$, with

$$\Lambda=\ln\frac T{T_c}+\int_0^\infty\frac{(2\pi T/v)\,ds}{\sinh(2\pi Ts/v)}\left[1-\frac{\Delta/s+\Delta'}{2\Delta'(0)}\right].$$

The number $\Lambda$ is a stiffness: it measures how strongly the remaining states resist a steep centre.

## The shrinkage law

Solving for $\xi_1$, with $\hbar$ and $k_B$ restored,

$$\boxed{\;\xi_1=\frac{8N\Lambda\,\Delta_\infty}{\pi\hbar v\,E_1}\,k_BT\;}$$

This is the leading low-temperature form, for a temperature still above the quantum limit treated below.

The size of $\Lambda$ follows from its integrand. The bracket vanishes where $\Delta$ is linear and tends to 1 far outside. Replace it by a step at $s_c=cr_T$, with $c$ of order one. Since $\int_{s_c}^\infty\kappa\,ds/\sinh\kappa s=-\ln\tanh(\kappa s_c/2)$ with $\kappa=2\pi T/v$, and $\kappa s_c\ll1$,

$$\Lambda\approx\ln\frac T{T_c}+\ln\frac{v}{\pi Ts_c}=\ln\frac{v}{\pi T_c\,c\,r_T}.$$

The explicit temperatures cancel, and $\Lambda$ grows as $\ln(\xi/r_T)$.

The slope $E_1$ also grows, but more slowly. For $r_T\ll r\ll\xi$ the source is $v/N$. Frequencies between about $v/r$ and the cutoff $\omega_c$ respond locally with $f\approx\Psi/\omega$, and contribute $\Delta\ln(\omega_cr/v)$. Subtract this from $\Delta/\lambda=\Delta\ln(2\omega_c/\Delta_0)$. To leading logarithmic accuracy,

$$\Delta(r)\ln\frac\xi r\approx\frac vN .$$

Thus even at $T=0$ the quasiclassical core has no step of fixed height: $\Delta(r)$ falls to zero logarithmically. Insert this in $E_1$ and substitute $y=\ln(\xi/s)$:

$$E_1\approx\frac{2v}{N^2}\int_{r_T}\frac{ds}{s\ln(\xi/s)}=\frac{2v}{N^2}\int^{\Lambda}\frac{dy}{y}\approx\frac{2v}{N^2}\ln\Lambda .$$

The upper end $s\sim\xi$ adds only a constant. The extreme limit is therefore

$$\xi_1\approx\frac{4N^3\Delta_0}{\pi v^2}\,T\,\frac{\Lambda}{\ln\Lambda}.$$

The local exponent $d\ln\xi_1/d\ln T$ lies below 1 when $\Lambda$ grows faster than $E_1$, and approaches 1 slowly as $\Lambda\to\infty$.

## A self-consistent example

Iterating the gap equation with the same Riccati method, on a logarithmic radial mesh, gives the vortex without use of the slope balance. In units $\Delta_0=v=1$, so that lengths are in $\xi$ and $T_c=0.5669\,\Delta_0$:

| $T/T_c$ | $\xi_1$ | $E_1$ | $N$ | $\Lambda$ | $r_T$ |
|---|---|---|---|---|---|
| 0.4 | 0.461 | 1.46 | 1.61 | 0.23 | 0.311 |
| 0.1 | 0.132 | 2.68 | 1.33 | 1.58 | 0.042 |
| 0.05 | 0.078 | 3.03 | 1.30 | 2.33 | 0.019 |
| 0.01 | 0.0222 | 3.556 | 1.290 | 4.183 | 0.0032 |
| 0.005 | 0.0126 | 3.718 | 1.289 | 4.986 | 0.0015 |

Here $E_1$, $N$ and $\Lambda$ are integrals over the self-consistent profile. At $T=0.01\,T_c=0.00567\,\Delta_0$ the boxed formula gives

$$\xi_1=\frac{8(1.290)(4.183)(0.00567)}{\pi(3.556)}\,\xi=0.0219\,\xi ,$$

which is 1.5 per cent below the self-consistent $0.0222\,\xi$. The shortfall, relative to the self-consistent value, is 15 per cent at $0.1\,T_c$ and 0.8 per cent at $0.005\,T_c$. It falls with temperature, as expected of omitted terms that grow much more slowly than $\Delta'(0)$. At $0.4\,T_c$ the formula gives less than a third of the true length, since the core is no longer small compared with $\xi$.

The local exponent is 0.97 between $0.4$ and $0.2\,T_c$. This near-linearity lies outside the range of the formula and cannot be credited to it. Between $0.1$ and $0.05\,T_c$ the exponent is 0.77, and between $0.01$ and $0.005\,T_c$ it has risen to 0.82. In that last interval $\Lambda$ grows by 19 per cent and $E_1$ by 4.6 per cent, so the growth of $E_1$ compensates only part of the logarithm. Over the 20-fold cooling from $0.1$ to $0.005\,T_c$, $\xi_1$ shrinks by a factor of 10.5.

The height of the inner rise also drops: $\Delta(3r_T)$ falls from $0.55\,\Delta_0$ at $0.1\,T_c$ to $0.18\,\Delta_0$ at $0.005\,T_c$. For this reason $\xi_1$, which extrapolates the initial slope up to $\Delta_\infty$, exceeds the radius over which $\Delta$ is actually linear. The mesh must resolve $r_T$, which at $0.01\,T_c$ is seven times smaller than $\xi_1$. The frequency cutoff must likewise lie well above $v/r_T$.

## The quantum limit

The impact parameter is not continuous. Angular momentum restricts $\mu=k_Fb$ to half-integers, so the lowest core levels, for which $b$ is small enough that $E=bE_1$, are

$$E_\mu=\mu\,\omega_0,\qquad \omega_0=\frac{E_1}{k_F}.$$

For $\mu>0$ the radial amplitudes near the centre are $AJ_{\mu-1/2}(k_Fr)e^{-K}$ and $AJ_{\mu+1/2}(k_Fr)e^{-K}$, up to signs fixed by the classical limit. Away from the origin each squared Bessel function averages to $1/(\pi k_Fr)$, and normalization gives

$$1=A^2\int_0^\infty2\pi r\,\frac{2}{\pi k_Fr}\,e^{-2K}dr=\frac{2A^2N}{k_F},\qquad A^2=\frac{k_F}{2N}.$$

The product of the two Bessel functions begins as $r^{2\mu}$. Only $\mu=\tfrac12$ contributes a linear term, $J_0J_1\approx k_Fr/2$. Its energy is $\omega_0/2$. Dividing the gap equation by $\lambda=gN_0$,

$$S'(0)=\frac{1}{N_0}\,A^2\,\frac{k_F}{2}\tanh\frac{\omega_0}{4T}=\frac{\pi vk_F}{2N}\tanh\frac{\omega_0}{4T}.$$

For $T\gg\omega_0/4$ this becomes $\pi vE_1/(8NT)$, the classical source. For $T\ll\omega_0/4$ it saturates: the lowest level is already empty and further cooling changes nothing.

Take $k_F\xi=50$ and the self-consistent profile at $0.2\,T_c$, where $E_1=2.166\,\Delta_0/\xi$. The formula puts the lowest level at $2.166/(2\times50)=0.02166\,\Delta_0$. Diagonalizing the BdG equations in a disc of radius $10\,\xi$, with a Bessel-function basis, gives $0.02172\,\Delta_0$.

For the crossover take $E_1=3.364\,\Delta_0/\xi$, its value at $0.02\,T_c$. Then $\omega_0=0.0673\,\Delta_0$, and

$$\frac{\omega_0}{4k_B}=\frac{0.0673}{4(0.5669)}\,T_c\approx0.03\,T_c .$$

With $E_1$ taken instead at each temperature, the quantum source slope is reduced, relative to the classical source, by 2 per cent at $0.1\,T_c$, by 9 per cent at $0.05\,T_c$ and by 39 per cent at $0.02\,T_c$. The lowest two rows of the table therefore do not describe a superconductor with $k_F\xi=50$. They need $k_F\gg E_1/(4T)$, which at $0.01\,T_c$ means $k_F\xi\gg157$.

Saturation of the source stops the thermal shrinkage. The final $\xi_1$ should be of order $1/k_F$, up to logarithms. This is an estimate, because the linear response used for $\Lambda$ also assumed paths that are well defined on the scale of the core. A value requires self-consistent BdG equations.

## Where else the law fails

Impurity scattering broadens the core levels. A width comparable with $T$ smooths the sign change of the pair amplitude as temperature does, so the derivation needs a width well below $T$. On a three-dimensional Fermi surface the velocity across the vortex axis depends on the polar angle. $E_1$ and $N$ then vary over the surface and the source must be averaged, which changes the prefactor given here.
